\section*{Heat capacity of a ferroelectric with a spread of transition temperatures}

\section{The question}

A ferroelectric specimen is made of many regions, each uniform inside. At zero electric field and fixed stress, a region with transition temperature $T_c$ has the excess free-energy density
\begin{equation}
g(P,T)=\tfrac12 a(T-T_c)P^2+\tfrac14 bP^4,\qquad a>0,\quad b>0,
\label{eq:g}
\end{equation}
where $P$ is the polarization along one polar axis. The nonpolar lattice contributes a separate background. The constants $a$ and $b$ are the same in all regions, but $T_c$ varies: the fraction of the volume with transition temperature between $T_c$ and $T_c+dT_c$ is $p(T_c)\,dT_c$, with
\begin{equation}
p(T_c)=\frac{1}{\sqrt{2\pi}\,\sigma}\exp\left[-\frac{(T_c-T_0)^2}{2\sigma^2}\right],\qquad \sigma\ll T_0 .
\label{eq:p}
\end{equation}
The regions share one temperature $T$ and do not interact. Each is treated by mean-field theory and is taken to be large enough for size effects to be neglected; part (i) estimates what this leaves out. All heat capacities are per unit volume.

\section{Part (a): one region}

\textbf{Question.} Find the equilibrium polarization, the entropy and the excess heat capacity of one region. Is there a latent heat?

\textbf{Answer.} Equilibrium requires
\begin{equation}
\frac{\partial g}{\partial P}=P\left[a(T-T_c)+bP^2\right]=0 .
\end{equation}
Above $T_c$ the bracket is positive, so $P=0$. Below $T_c$ there is also the solution
\begin{equation}
P^2=\frac{a(T_c-T)}{b}.
\label{eq:P2}
\end{equation}
There the second derivative $a(T-T_c)+3bP^2$ equals $2a(T_c-T)>0$, so this is a minimum, while at $P=0$ it equals $a(T-T_c)<0$, a maximum. Inserting \eqref{eq:P2} in \eqref{eq:g} gives
\begin{equation}
g=-\frac{a^2(T_c-T)^2}{2b}+\frac{a^2(T_c-T)^2}{4b}=-\frac{a^2(T_c-T)^2}{4b}\qquad(T<T_c),
\label{eq:gmin}
\end{equation}
and $g=0$ above $T_c$. The excess entropy density below $T_c$ is
\begin{equation}
s=-\frac{dg}{dT}=-\frac{a^2(T_c-T)}{2b}=-\tfrac12 aP^2 .
\label{eq:s}
\end{equation}
It is negative because polar order lowers the entropy. One more derivative gives
\begin{equation}
c=T\frac{ds}{dT}=
\begin{cases}KT,&T<T_c,\\0,&T>T_c,\end{cases}
\qquad K=\frac{a^2}{2b}.
\label{eq:c1}
\end{equation}
The entropy goes continuously to zero at $T_c$, so there is no latent heat. The heat capacity drops by $KT_c$ in a sharp step.

\section{Part (b): the whole specimen}

\textbf{Question.} Find the mean excess heat capacity $\langle c\rangle$. Compare it with that of a uniform specimen whose transition temperature is $T_0$, and compare the total entropy taken up by the two on heating.

\textbf{Answer.} Without interactions the free energies of the regions add, and so do their heat capacities. At temperature $T$ a region contributes $KT$ if its $T_c$ exceeds $T$, and nothing otherwise:
\begin{equation}
\langle c\rangle=KT\int_T^\infty p(T_c)\,dT_c .
\label{eq:frac}
\end{equation}
The integral is the volume fraction still polar. With $u=(T_c-T_0)/(\sqrt2\,\sigma)$ we have $dT_c=\sqrt2\,\sigma\,du$, and the prefactor becomes $\sqrt2\,\sigma/(\sqrt{2\pi}\,\sigma)=1/\sqrt\pi$. Since $\operatorname{erfc}(x)=(2/\sqrt\pi)\int_x^\infty e^{-u^2}du$,
\begin{equation}
\boxed{\;\frac{\langle c\rangle}{T}=\frac K2\operatorname{erfc}\left(\frac{T-T_0}{\sqrt2\,\sigma}\right).\;}
\label{eq:main}
\end{equation}
The error-function profile belongs to $\langle c\rangle/T$; the heat capacity itself has a further factor $T$. The Gaussian formally gives some weight to negative $T_c$, which is negligible for $\sigma\ll T_0$.

The uniform specimen has $c/T=K$ below $T_0$ and zero above, which is the limit $\sigma\to0$ of \eqref{eq:main}. Replacing $T_c$ by its mean inside a single free energy therefore loses the rounding: the average must be taken after each region has been minimised.

Start heating at $T_1$, many $\sigma$ below $T_0$. The entropy taken up is
\begin{equation}
\int_{T_1}^{\infty}\frac{\langle c\rangle}{T}\,dT
=K\int_{T_1}^{\infty}p(T_c)\,(T_c-T_1)\,dT_c\simeq K(T_0-T_1).
\end{equation}
The first equality exchanges the order of integration: for a given $T_c$, the variable $T$ runs from $T_1$ to $T_c$. The last step neglects the Gaussian tail below $T_1$. The uniform specimen gives the same value, so the spread redistributes the entropy in temperature without changing its total.

\section{Part (c): reading the spread}

\textbf{Question.} How can $p(T_c)$ be obtained from a measured $\langle c\rangle/T$ when its form is not known beforehand? For the Gaussian, give three widths that determine $\sigma$.

\textbf{Answer.} Equation \eqref{eq:frac} holds for any density $p$. Differentiating with respect to the lower limit gives
\begin{equation}
-\frac{d}{dT}\frac{\langle c\rangle}{T}=K\,p(T).
\label{eq:slope}
\end{equation}
The negative slope, divided by its area $K$, is the distribution itself, and its variance is $\sigma^2$ whatever the shape. A Gaussian can thus be checked instead of presumed. If $K$ varies with $T_c$, it stays inside the integral and the right side becomes $K(T)p(T)$; the slope then shows a weighted distribution.

For the Gaussian, define
\begin{equation}
z=\frac{T-T_0}{\sigma},\quad \varphi(z)=\frac{e^{-z^2/2}}{\sqrt{2\pi}},\quad
Q(z)=\int_z^\infty\varphi(w)\,dw=\tfrac12\operatorname{erfc}\frac{z}{\sqrt2},
\end{equation}
so that $\langle c\rangle/T=KQ(z)$. The half-height point is $T_0$, because $Q(0)=1/2$. The widths are as follows.
\begin{itemize}
\item Between the levels 84.13\% and 15.87\% of $K$, $z$ runs from $-1$ to $1$, and the width is $2\sigma$.
\item Between 90\% and 10\%, $z$ runs from $-1.2816$ to $1.2816$, and the width is $2.563\,\sigma$.
\item The slope at $T_0$ is $-K/(\sqrt{2\pi}\,\sigma)$. The tangent there falls from $K$ to zero over $\sqrt{2\pi}\,\sigma=2.507\,\sigma$.
\end{itemize}

\section{Part (d): polarization above the mean transition}

\textbf{Question.} Calculate $\langle P^2\rangle$ and use it to confirm the heat capacity through the entropy.

\textbf{Answer.} By \eqref{eq:P2}, regions with $T_c>T$ contribute $a(T_c-T)/b$. Put $T_c=T_0+\sigma w$, so that $T_c-T=\sigma(w-z)$:
\begin{equation}
\langle P^2\rangle=\frac{a\sigma}{b}\int_z^\infty(w-z)\varphi(w)\,dw
=\frac{a\sigma}{b}\left[\varphi(z)-zQ(z)\right].
\label{eq:meanP2}
\end{equation}
The first term follows from $w\varphi=-\varphi'$. The mean square is positive at $T_0$ and above, since some regions are still polar. This does not imply a net polarization, because regions may point in opposite directions.

Averaging \eqref{eq:s} gives $\langle s\rangle=-\frac12a\langle P^2\rangle$. Since $\varphi'=-z\varphi$ and $Q'=-\varphi$,
\begin{equation}
\frac{d}{dz}(\varphi-zQ)=-z\varphi-Q+z\varphi=-Q .
\end{equation}
With $dz/dT=1/\sigma$, this yields
\begin{equation}
\frac{d\langle s\rangle}{dT}=-\frac a2\,\frac{a\sigma}{b}\,\frac{(-Q)}{\sigma}=\frac{a^2}{2b}Q=KQ,
\end{equation}
in agreement with \eqref{eq:main}.

\section{Part (e): features of the heat capacity itself}

\textbf{Question.} Where does $\langle c\rangle$ fall most steeply, and does it have a maximum?

\textbf{Answer.} From $\langle c\rangle=KTQ(z)$,
\begin{align}
\frac{d\langle c\rangle}{dT}&=K\left[Q-\frac{T\varphi}{\sigma}\right],\\
\frac{d^2\langle c\rangle}{dT^2}&=K\left[-\frac{\varphi}{\sigma}-\frac{\varphi}{\sigma}+\frac{Tz\varphi}{\sigma^2}\right]
=\frac{K\varphi}{\sigma}\left[\frac{Tz}{\sigma}-2\right].
\end{align}
The second derivative changes from negative to positive where $Tz=2\sigma$, that is
\begin{equation}
T(T-T_0)=2\sigma^2,\qquad T-T_0\simeq\frac{2\sigma^2}{T_0}.
\end{equation}
This is the steepest fall, slightly above $T_0$. The maximum lies where $Q(z)=T\varphi(z)/\sigma$. Putting $w=z+t$ in the integral for $Q$ gives $Q/\varphi=\int_0^\infty e^{-zt-t^2/2}\,dt$, which decreases with $z$ and equals $\sqrt{\pi/2}$ at $z=0$. For $z\ge0$ it is therefore far smaller than $T/\sigma$, and there is no solution at or above $T_0$. For $z<0$, $T/\sigma\gg1$ and $Q\le1$ require $\varphi$ to be small, which places the maximum well below $T_0$. It marks the balance between the rise $KT$ and the loss of polar volume, and is not a separate transition.

\section{Part (f): a numerical case}

\textbf{Question.} Take $T_0=250$ K, $\sigma=5$ K, $a=10^6$ J\,m/(C$^2$\,K) and $b=2\times10^9$ J\,m$^5$/C$^4$. Describe the profile. What happens if the data are treated without dividing by $T$, or without removing a constant background of 2500 mJ/(cm$^3$\,K)?

\textbf{Answer.} The amplitude is
\begin{equation}
K=\frac{10^{12}}{4\times10^9}=250\ \frac{\mathrm J}{\mathrm{m^3K^2}}=0.25\ \frac{\mathrm{mJ}}{\mathrm{cm^3K^2}},
\end{equation}
and the sharp step would be $KT_0=62.5$ mJ/(cm$^3$\,K). The averaged values are:
\begin{center}
\begin{tabular}{cccc}
$T$ (K) & $\langle c\rangle/(KT)$ & $\langle c\rangle$ (mJ/cm$^3$K) & rms $P$ ($\mu$C/cm$^2$)\\
240 & 0.977 & 58.6 & 7.09\\
245 & 0.841 & 51.5 & 5.20\\
250 & 0.500 & 31.3 & 3.16\\
255 & 0.159 & 10.1 & 1.44\\
260 & 0.023 & 1.5 & 0.46
\end{tabular}
\end{center}
At $T_0$, for instance, \eqref{eq:meanP2} gives $\langle P^2\rangle=(5\times10^{-4})(5)(0.3989)=9.97\times10^{-4}$ C$^2$/m$^4$, whose root is 3.16 $\mu$C/cm$^2$.

The heat capacities were computed by minimising \eqref{eq:g} numerically for each $T_c$, averaging the minimum energy, and taking second differences in steps of 0.25 K; the rms polarization comes from averaging $P^2$ at the same minima. The largest departure from \eqref{eq:main} was $5\times10^{-5}K$. The same numerical curve has a 90--10\% width of 12.82 K, hence $\sigma=12.82/2.563=5.00$ K. The steepest fall of $\langle c\rangle$ is 0.20 K above $T_0$, and its maximum is at 237.9 K.

Fitting an error function of constant amplitude to $\langle c\rangle$ between 235 and 265 K, without dividing by $T$, gives $\sigma=4.84$ K and a midpoint of 250.36 K. The spread is then about 3\% below its true value.

The background $c_0$ matters more. The step is 2.5\% of it, and dividing a constant $c_0$ by $T$ creates the slope $-c_0/T_0^2=-0.040$ mJ/(cm$^3$\,K$^3$). The steepest slope of the excess $\langle c\rangle/T$ is $-0.020$ in the same unit. The background must therefore be subtracted before \eqref{eq:slope} is used.

\section{Part (g): conditions on the energy of a region}

\textbf{Question.} How does the result change if (i) a term $\frac16\gamma P^6$ with $\gamma=10^{10}$ J\,m$^9$/C$^6$ is added, (ii) the transition has a latent heat, or (iii) the surroundings resist the spontaneous strain $Q_eP^2$ with stiffness $Y$, where $Q_e=0.1$ m$^4$/C$^2$ and $Y=100$ GPa?

\textbf{Answer.} (i) With $x=P^2$, the polar minimum obeys $a(T-T_c)+bx+\gamma x^2=0$. Its positive root is
\begin{equation}
x=\frac{-b+\sqrt{b^2+4\gamma a(T_c-T)}}{2\gamma}.
\end{equation}
Since $\partial g/\partial P=0$ at the minimum, the entropy is still $-\partial g/\partial T|_P=-\frac12ax$. Hence, below $T_c$,
\begin{equation}
\frac cT=-\frac a2\frac{dx}{dT}=\frac{a^2}{2\sqrt{b^2+4\gamma a(T_c-T)}} .
\end{equation}
The step at $T_c$ keeps its height, but $c/T$ decreases on further cooling. Ten kelvin below $T_c$ the root contains $b^2(1+0.1)$, and $c/T$ is 5\% below $K$. Fitting \eqref{eq:main} to the averaged curve between 235 and 265 K gives $\sigma=4.83$ K, again about 3\% low, and an amplitude $0.94K$.

(ii) If each region absorbs a latent heat $\ell$ per unit volume at its own $T_c$, its heat capacity contains $\ell\,\delta(T-T_c)$. The average gains the term $\ell\,p(T)$, a peak centred at $T_0$ that adds to the rounded step. If $\ell$ is small, no separate peak appears, and the maximum of $\langle c\rangle$ only moves towards $T_0$. Equation \eqref{eq:main} then fails, and a steepest-slope analysis would mix the peak with the step. Hysteresis is left out of this argument.

(iii) The elastic energy is $\frac12Y(Q_eP^2)^2=\frac14(2YQ_e^2)P^4$, so $b$ is replaced by $b+2YQ_e^2$. Here $2YQ_e^2=2\times10^9$ J\,m$^5$/C$^4$ doubles $b$ and halves the step. The coefficient of $P^2$ is untouched, so $T_c$ and $\sigma$ do not change if the clamping is the same everywhere. Clamping by surroundings that do not themselves strain therefore changes the height of the profile but not its width. If the surroundings are the other regions, they strain too, and only the departure from the mean strain $Q_e\langle P^2\rangle$ is resisted. The energy $\frac12YQ_e^2(P^2-\langle P^2\rangle)^2$ then couples the regions. Once all of them are polar, $\langle c\rangle/T$ returns to $K$, and with the same numbers a fit of \eqref{eq:main} between 235 and 265 K gives a width of 3.4 K instead of 5 K.

\section{Part (h): are the regions independent?}

\textbf{Question.} A spherical region with $T_c>T_0$ lies in an isotropic paraelectric matrix whose transition temperature is $T_0$. There is no free charge and the region is a single domain. At what temperature does it become polar?

\textbf{Answer.} Inside the sphere, of radius $R$, take the potential $-Er\cos\theta$, and outside $B\cos\theta/r^2$. Continuity of the potential gives $B/R^3=-E$. Continuity of the normal displacement gives
\begin{equation}
\varepsilon_0E+P=\varepsilon_0\varepsilon_m\frac{2B}{R^3}=-2\varepsilon_0\varepsilon_mE
\quad\Rightarrow\quad E=-\frac{P}{\varepsilon_0(1+2\varepsilon_m)} .
\end{equation}
The matrix responds as $P=E/[a(T-T_0)]$, so $\varepsilon_m=1+1/[\varepsilon_0a(T-T_0)]$, which is very large here. The sphere obeys $a(T-T_c)P+bP^3=E$. A small polarization first survives when
\begin{equation}
a(T-T_c)+\frac{1}{\varepsilon_0(1+2\varepsilon_m)}\simeq a(T-T_c)+\tfrac12a(T-T_0)=0 ,
\end{equation}
which gives
\begin{equation}
T-T_0\simeq\tfrac23(T_c-T_0).
\end{equation}
For $T_c-T_0=5$ K the onset is 3.33 K above $T_0$. This applies to isolated spheres on the upper side of the distribution and does not give the whole interacting profile. It does show that independence is a real condition: it needs compensating charge, a polarization pattern without bound charge, or, in an isotropic matrix, regions several times longer along $P$ than across it. A matrix that can polarize only along the same axis screens the bound charge much less: a sphere in it becomes polar only just above $T_0$, and the elongation needed is far greater. Domains that end in bound charge at the surface help only in part: the field of alternating stripes reaches about one stripe width into the region, so the onset comes close to $T_c$ only if the region is much larger than the stripes. The stripes must not be too narrow either, because the gradient energy of part (i) lowers the onset by $\pi^2G/(aw^2)$ for sinusoidal stripes of width $w$. With the value of $G$ used there, this is about 10 K for $w=10$ nm, so in a region of 100 nm the two requirements conflict. When none of these conditions holds, the width measures the spread of onsets, which can be narrower than that of the local $T_c$.

\section{Part (i): fluctuations and region size}

\textbf{Question.} Add a gradient energy $\frac12G|\nabla P|^2$ with $G=10^{-10}$ J\,m$^3$/C$^2$. Estimate the fluctuation heat capacity of a uniform region with $T_c=T_0$ at $T_0+\sigma$, and the effects of a region size $L=100$ nm.

\textbf{Answer.} Above $T_c$, with $r=a(T-T_c)$, the Gaussian modes contribute the free-energy density
\begin{equation}
f=\frac{k_BT}{2}\int\frac{d^3k}{(2\pi)^3}\ln(r+Gk^2),
\end{equation}
up to terms that do not depend on $r$. The most singular part of $-T\,\partial^2f/\partial T^2$ has both derivatives acting on the logarithm. With $k=q\sqrt{r/G}$,
\begin{equation}
c_{\rm fl}=\frac{k_BT^2a^2}{2}\int\frac{d^3k}{(2\pi)^3}\frac{1}{(r+Gk^2)^2}
=\frac{k_BT^2a^2}{4\pi^2G^{3/2}\sqrt r}\int_0^\infty\frac{q^2\,dq}{(1+q^2)^2}.
\end{equation}
Setting $q=\tan\theta$ turns the last integral into $\int_0^{\pi/2}\sin^2\theta\,d\theta=\pi/4$, so
\begin{equation}
c_{\rm fl}=\frac{k_BT^2a^2}{16\pi G^{3/2}\sqrt{a(T-T_c)}} .
\end{equation}
At 255 K this is 8.0 mJ/(cm$^3$\,K), comparable with the 10.1 from the distribution. The less singular terms left out depend on the shortest wavelength allowed, but they vary little near $T_c$ and are counted with the background. This estimate is for one component and omits dipolar forces, which change it strongly. A mode whose polarization has a component along its wave vector carries bound charge, and this costs energy. With a single polar axis nearly all modes are affected, and the value falls below 1 mJ/(cm$^3$\,K). In a cubic crystal with three equivalent components, two transverse modes for each wave vector carry no charge, and in the isotropic approximation the value is about 16 mJ/(cm$^3$\,K). In such a crystal the upper tail of the profile cannot be assigned to the spread alone.

In the Gaussian approximation the correlation length $\sqrt{G/r}$ at the same point is 4.5 nm. For one component without dipolar forces, including the quartic term self-consistently raises it to about 6.4 nm, while the heat capacity falls by less than 10\%. Both lengths are well below $L$. Suppose that $P$ vanishes on the walls of a cube, and that free charge compensates the bound charge which then arises inside it. The lowest mode has $k^2=3\pi^2/L^2$, and $T_c$ falls by $3\pi^2G/(aL^2)=0.30$ K. Without compensation this mode would cost far more energy. Thermal rounding becomes important within $\delta$ of $T_c$, where the energy gained by ordering, from \eqref{eq:gmin}, equals $k_BT$:
\begin{equation}
\frac{a^2\delta^2L^3}{4b}=k_BT\quad\Rightarrow\quad\delta=\sqrt{\frac{4b\,k_BT}{a^2L^3}}=0.17\ \mathrm K .
\end{equation}
Both temperatures are small beside $\sigma=5$ K. The walls have a larger effect below $T_c$, because they also reduce $P$ in a layer next to them, and this layer thins only slowly on cooling. Minimising the energy of the cube with $P=0$ on its walls gives $c/(KT)=0.58$, 0.81 and 0.87 at 1, 5 and 10 K below the bulk $T_c$. After averaging over \eqref{eq:p}, a fit of \eqref{eq:main} between 235 and 265 K gives an amplitude of $0.88K$, a midpoint of 248.6 K and $\sigma=5.3$ K. With such walls, neglecting size effects at 100 nm is therefore only a rough approximation.

\section{Relation to a real ceramic}

The parameters are round values in the rough regime of barium strontium titanate ceramics with about equal barium and strontium content; they are not fitted to that material. It is cubic above its transition and has three equivalent polarization components, where the model has one. The Curie constant $1/(\varepsilon_0a)=1.1\times10^5$ K is of the order usual for such perovskites. With a rough sensitivity of 3 K per percent of composition, $\sigma=5$ K corresponds to a composition spread of roughly 2 percentage points. Independence is one assumption open to doubt: in the geometry of part (h) an offset of 5 K would appear as 3.3 K, and the composition offset would be underestimated by a third. The numerical output lists the parameters and the main results.

\section*{Computed values}
\begin{verbatim}
mean transition temperature T0 = 250.0 K
spread sigma = 5.00 K
a = 1.00e+06 J m/(C^2 K)
b = 2.00e+09 J m^5/C^4
Curie constant 1/(eps0 a) = 1.129e+05 K
K = a^2/(2b) = 0.2500 mJ/(cm^3 K^2)
sharp step K T0 = 62.50 mJ/(cm^3 K)
P of one region 10 K below Tc = 7.07 uC/cm2
averaged profile from numerical energy minimisation:
  T = 240.0 K: c/(K T) = 0.9772, c = 58.63 mJ/(cm^3 K), rms P = 7.09 uC/cm2
  T = 245.0 K: c/(K T) = 0.8413, c = 51.53 mJ/(cm^3 K), rms P = 5.20 uC/cm2
  T = 250.0 K: c/(K T) = 0.5000, c = 31.25 mJ/(cm^3 K), rms P = 3.16 uC/cm2
  T = 255.0 K: c/(K T) = 0.1587, c = 10.12 mJ/(cm^3 K), rms P = 1.44 uC/cm2
  T = 260.0 K: c/(K T) = 0.0228, c = 1.48 mJ/(cm^3 K), rms P = 0.46 uC/cm2
largest profile error / K = 5.0e-05
sigma from variance of -d(c/T)/dT = 5.002 K
sigma from fit to c/T = 5.001 K
width 84.13% to 15.87% = 10.00 K
width 90% to 10% = 12.82 K
90-10 width / sigma, formula = 2.5631
tangent width = 12.54 K
steepest fall of c lies above T0 by 0.200 K
maximum of c at 237.85 K, value 59.01 mJ/(cm^3 K)
fit to c instead of c/T: sigma = 4.838 K, T0 = 250.355 K
rough composition sensitivity = 3 K per percent
equivalent composition spread = 1.7 percent
neglected effects:
rough background c0 = 2500 mJ/(cm^3 K)
step / background = 2.50 percent
slope of c0/T at T0 = -0.0400 mJ/(cm^3 K^3)
steepest slope of excess c/T = -0.0199 mJ/(cm^3 K^3)
sextic coefficient = 1.0e+10 J m^9/C^6
fit with sextic: sigma = 4.829 K, T0 = 250.278 K
fit with sextic: amplitude / K = 0.9433
bare sphere, Tc - T0 = 5.0 K: onset - T0 = 3.333 K
stiffness = 100 GPa, strain coeff = 0.1 m^4/C^2
clamped step / free step = 0.500
gradient coefficient = 1.0e-10 J m^3/C^2
correlation length sigma above Tc = 4.47 nm
fluctuation c at T0 + sigma = 7.99 mJ/(cm^3 K)
region edge = 100 nm
wall lowering of Tc = 0.296 K
thermal rounding of one region = 0.166 K
\end{verbatim}
